# Enantiomers Share NMR Shieldings and Couplings; Their Electric-Field Pseudoscalars Change Sign: a program that tests the result

```python
"""
Result under test: enantiomers have equal rotational invariants of the NMR
shielding tensor sigma and of the coupling tensor J, whereas the pseudoscalar
P = (1/6) eps_abc dT_ab/dE_c (T = sigma or J, E = electric field) changes sign.
Energy convention: m_a sigma_ab B_b and h I_a J_ab K_b, with m a nuclear moment,
B the magnetic field, I and K nuclear spins. Atomic units inside; sigma in ppm,
J in Hz. mu is the electric dipole, kT the thermal energy.
Model: HSOH, RHF/6-31G**, coupled response, gauge origin at the shielded proton.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, dft, ao2mo


def constant(name):
    return sc.physical_constants[name][0]


HARTREE = constant('Hartree energy')
FIELD_UNIT = constant('atomic unit of electric field')
BOHR = constant('Bohr radius') * 1e10
ALPHA2 = sc.fine_structure**2
PROTON = constant('proton g factor') / (2 * constant('proton-electron mass ratio'))
TO_HZ = PROTON**2 * HARTREE / sc.h
EPS = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[a, b, c], EPS[b, a, c] = 1.0, -1.0
SYMBOLS = ['S', 'O', 'H', 'H']
PROTONS = (2, 3)            # proton on S, proton on O
LABELS = ['sigma H(S)', 'sigma H(O)', 'J(HH)']
UNITS = ['ppm', 'ppm', 'Hz']


class Molecule:
    """Integrals of one molecule; quadrature is used for the orbital operators."""

    def __init__(self, positions):
        self.positions = positions
        self.mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(SYMBOLS, positions)],
                         unit='Bohr', basis='6-31g**', verbose=0)
        mol = self.mol
        n = self.n = mol.nao
        self.eri8 = mol.intor('int2e', aosym='s8')
        self.eri = ao2mo.restore(1, self.eri8, n)
        self.h0 = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        self.r = mol.intor('int1e_r')
        grid = dft.gen_grid.Grids(mol)
        grid.atom_grid = {s: (50, 302) for s in ('S', 'O', 'H')}
        grid.prune = None
        grid.build()
        self.points, self.weights = grid.coords, grid.weights
        self.ao = dft.numint.eval_ao(mol, self.points, deriv=1)
        self.weighted = self.ao[0] * self.weights[:, None]
        self.angular = self.cross_gradient(self.points)
        self.gradient = -mol.intor('int1e_ipovlp')
        self.rk, self.inv3, self.orbital, self.spin = [], [], [], []
        self.laplacian = []
        for k in PROTONS:
            rk = self.points - positions[k]
            inv3 = np.linalg.norm(rk, axis=1)**-3
            self.rk.append(rk)
            self.inv3.append(inv3)
            self.orbital.append(self.cross_gradient(rk * inv3[:, None]))
            with mol.with_rinv_origin(positions[k]):
                two = mol.intor('int1e_ipiprinv').reshape(3, 3, n, n)
                mix = mol.intor('int1e_iprinvip').reshape(3, 3, n, n)
            hess = two + two.transpose(0, 1, 3, 2) + mix + mix.transpose(1, 0, 2, 3)
            lap = np.einsum('aaij->ij', hess)
            self.laplacian.append(lap)
            self.spin.append(hess - np.einsum('ab,ij->abij', np.eye(3), lap))

    def cross_gradient(self, v):
        """Real antisymmetric matrices of v x nabla."""
        g = self.ao[1:]
        m = np.stack([self.weighted.T @ (v[:, b, None] * g[c] - v[:, c, None] * g[b])
                      for b, c in ((1, 2), (2, 0), (0, 1))])
        return (m - m.transpose(0, 2, 1)) / 2

    def state(self, field=(0, 0, 0), cage=None, guess=None):
        """RHF state in a uniform field and optional point charges."""
        h = self.h0 + np.einsum('c,cij->ij', np.array(field, float), self.r)
        if cage is not None:
            for q, x in zip(*cage):
                with self.mol.with_rinv_origin(x):
                    h = h - q * self.mol.intor('int1e_rinv')
        mf = scf.RHF(self.mol)
        mf.verbose = 0
        mf._eri = self.eri8
        mf.get_hcore = lambda *args: h
        mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 100
        mf.kernel(dm0=guess)
        assert mf.converged
        no = self.mol.nelectron // 2
        co, cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
        n = self.n
        half = (co.T @ self.eri.reshape(n, -1)).reshape(no, n, n, n)
        ovov = np.einsum('iqrs,qa,rj,sb->iajb', half, cv, co, cv, optimize=True)
        oovv = np.einsum('iqrs,qj,ra,sb->ijab', half, co, cv, cv, optimize=True)
        size = no * (n - no)
        direct = oovv.transpose(0, 2, 1, 3).reshape(size, size)
        crossed = ovov.transpose(0, 3, 2, 1).reshape(size, size)
        gap = np.diag((mf.mo_energy[None, no:] - mf.mo_energy[:no, None]).ravel())
        dm = 2 * co @ co.T
        rho = np.einsum('gi,gi->g', self.ao[0] @ dm, self.ao[0]) * self.weights
        charges = self.mol.atom_charges()
        mu = charges @ self.positions - np.einsum('cij,ji->c', self.r, dm)
        return SimpleNamespace(h=h, co=co, cv=cv, dm=dm, rho=rho, mu=mu,
                               magnetic=gap - direct + crossed,
                               triplet=gap - direct - crossed)

    @staticmethod
    def excite(st, x):
        """Occupied-virtual elements of one or more matrices."""
        return (st.co.T @ x @ st.cv).reshape(x.shape[:-2] + (-1,))

    def shielding(self, st, k, offset=(0, 0, 0)):
        """Diamagnetic and paramagnetic parts in ppm; offset moves the gauge origin."""
        origin = self.positions[PROTONS[k]] + np.array(offset, float)
        rg, rk = self.points - origin, self.rk[k]
        f = st.rho * self.inv3[k]
        dia = np.eye(3) * np.sum(f[:, None] * rg * rk) - (rg * f[:, None]).T @ rk
        ang = self.angular - np.einsum('abc,b,cij->aij', EPS, origin, self.gradient)
        left, right = self.excite(st, self.orbital[k]), self.excite(st, ang)
        para = -2 * left @ np.linalg.solve(st.magnetic, right.T)
        return 1e6 * ALPHA2 * dia / 2, 1e6 * ALPHA2 * para

    def coupling(self, st):
        """Complete nonrelativistic electron-mediated J tensor in Hz."""
        rk, rl = self.rk
        f = st.rho * self.inv3[0] * self.inv3[1]
        dso = np.eye(3) * np.sum(f[:, None] * rk * rl) - (rl * f[:, None]).T @ rk
        ok, ol = (self.excite(st, x) for x in self.orbital)
        pso = -4 * ok @ np.linalg.solve(st.magnetic, ol.T)
        sk, sl = (self.excite(st, x) for x in self.spin)
        sol = np.linalg.solve(st.triplet, sl.reshape(9, -1).T).T.reshape(sl.shape)
        spin = -np.einsum('acx,bcx->ab', sk, sol)
        return TO_HZ * ALPHA2**2 * (dso + pso + spin)

    def tensors(self, st):
        return np.array([sum(self.shielding(st, 0)), sum(self.shielding(st, 1)),
                         self.coupling(st)])


def field_derivatives(molecule, guess, step=1e-3):
    """Central differences dT_ab/dE_c for the three tensors."""
    columns = []
    for axis in np.eye(3):
        plus, minus = (molecule.tensors(molecule.state(s * step * axis, guess=guess))
                       for s in (1, -1))
        columns.append((plus - minus) / (2 * step))
    return np.stack(columns, axis=-1)


def perturbed_densities(m, st, va, vb):
    """Damped self-consistent alpha and beta densities with added operators va, vb."""
    n = m.n
    overlap = m.mol.intor('int1e_ovlp')
    coul = m.eri.reshape(n * n, n * n)
    exch = np.ascontiguousarray(m.eri.transpose(0, 3, 1, 2)).reshape(n * n, n * n)
    no = st.co.shape[1]
    da = db = st.dm.astype(complex) / 2
    for _ in range(300):
        j = (coul @ (da + db).real.ravel()).reshape(n, n)
        cols = np.stack([x.ravel() for x in (da.real, da.imag, db.real, db.imag)], 1)
        k = (exch @ cols).T.reshape(4, n, n)
        new = []
        for v, ex in ((va, k[0] + 1j * k[1]), (vb, k[2] + 1j * k[3])):
            orb = eigh(st.h + j - ex + v, overlap)[1][:, :no]
            new.append(orb @ orb.conj().T)
        change = max(abs(new[0] - da).max(), abs(new[1] - db).max())
        da, db = 0.6 * new[0] + 0.4 * da, 0.6 * new[1] + 0.4 * db
        if change < 1e-8:
            return da, db
    raise AssertionError('finite perturbation did not converge')


def axial_vector(t):
    return np.einsum('abc,ab->c', EPS, t) / 2


def axial_triple(t):
    """Normalized triple product of three axial vectors made from one tensor."""
    v = axial_vector(t)
    s = (t + t.T) / 2 - np.eye(3) * np.trace(t) / 3
    u, w = s @ v, s @ s @ v
    return v @ np.cross(u, w) / np.prod([np.linalg.norm(x) for x in (v, u, w)])


# Chosen round geometry (angstrom and degrees)
r_so, r_sh, r_oh, ang_s, ang_o, dihedral = 1.66, 1.34, 0.96, 98.0, 107.0, 90.0
ts, to, ph = np.radians([ang_s, ang_o, dihedral])
geometry = np.array([
    [0, 0, 0], [r_so, 0, 0], [r_sh * np.cos(ts), r_sh * np.sin(ts), 0],
    [r_so - r_oh * np.cos(to), r_oh * np.sin(to) * np.cos(ph),
     r_oh * np.sin(to) * np.sin(ph)]]) / BOHR
reflection = np.diag([1.0, 1.0, -1.0])
Q = Rotation.from_euler('xyz', [0.4, 0.9, -0.7]).as_matrix() @ reflection

original, mirror = Molecule(geometry), Molecule(geometry @ Q.T)
st, st_m = original.state(), mirror.state()
T, T_m = original.tensors(st), mirror.tensors(st_m)
inverted = Molecule(-geometry)
T_i = inverted.tensors(inverted.state())
del inverted

# Checks of the quadrature, the contact operator and the response formulas
electrons = st.rho.sum()
assert abs(electrons - original.mol.nelectron) < 2e-3
at_proton = dft.numint.eval_ao(original.mol, geometry[[3]])[0]
assert np.allclose(original.laplacian[1], -4 * np.pi * np.outer(at_proton, at_proton),
                   atol=1e-7)
lowest_triplet = np.linalg.eigvalsh(st.triplet)[0]
assert lowest_triplet > 0
lam = 1e-3
x = original.orbital[1][2]
da, db = perturbed_densities(original, st, -1j * lam * x, -1j * lam * x)
finite_orb = np.sum(-1j * x * (da + db).T).real / lam
xo = original.excite(st, x)
formula_orb = -4 * xo @ np.linalg.solve(st.magnetic, xo)
w = original.spin[1][2, 2]
da, db = perturbed_densities(original, st, lam * w / 2, -lam * w / 2)
finite_spin = np.sum(w * (da - db).T).real / (2 * lam)
wo = original.excite(st, w)
formula_spin = -wo @ np.linalg.solve(st.triplet, wo)
assert abs(finite_orb / formula_orb - 1) < 2e-3
assert abs(finite_spin / formula_spin - 1) < 2e-3
d0, p0 = original.shielding(st, 1)
d1, p1 = original.shielding(st, 1, (0, 0, 1))
gauge_ratio = np.linalg.norm(d1 + p1 - d0 - p0) / np.linalg.norm(d1 - d0)
assert gauge_ratio < 1      # the two parts must oppose; a finite basis leaves a rest

# Equality of tensors after inversion, covariance after reflection and rotation
inversion_error = abs(T_i - T).max(axis=(1, 2))
assert inversion_error.max() < 1e-4
rotation_error = abs(T_m - Q @ T @ Q.T).max(axis=(1, 2))
assert rotation_error.max() < 0.02     # orientation error of the quadrature grid
triple, triple_m = axial_triple(T[1]), axial_triple(T_m[1])
assert abs(triple_m - triple) < 0.05 * abs(triple)

# Pseudoscalars: electronic part and thermal orientation part
dT, dT_m = field_derivatives(original, st.dm), field_derivatives(mirror, st_m.dm)
temperature = 300.0
kT = sc.k * temperature / HARTREE
P = np.einsum('abc,nabc->n', EPS, dT) / 6
P_m = np.einsum('abc,nabc->n', EPS, dT_m) / 6
O = np.einsum('abc,nab,c->n', EPS, T, st.mu) / (6 * kT)
O_m = np.einsum('abc,nab,c->n', EPS, T_m, st_m.mu) / (6 * kT)
# tolerance covers the cubic field remainder and the grid orientation error
assert np.all(abs(P + P_m) < 0.05 * abs(P))
assert np.all(abs(O + O_m) < 0.05 * abs(O))
P_total = P + O

# Thermal law against explicit orientation quadrature
field_si = 1e7
E = field_si / FIELD_UNIT * np.array([0.48, 0.60, 0.64])
E *= field_si / FIELD_UNIT / np.linalg.norm(E)
nodes, node_weights = np.polynomial.legendre.leggauss(8)
turn = 2 * np.pi * np.arange(8) / 8
A, B, G = np.meshgrid(turn, np.arccos(nodes), turn, indexing='ij')
R = Rotation.from_euler('ZYZ', np.stack([A, B, G], -1).reshape(-1, 3)).as_matrix()
weight = np.broadcast_to(node_weights[None, :, None], A.shape).ravel()
body = np.einsum('nba,b->na', R, E)
weight = weight * np.exp(body @ st.mu / kT)
weight /= weight.sum()
average_error = []
for t, dt, p in zip(T, dT, P_total):
    local = t + np.einsum('abc,nc->nab', dt, body)
    mean = np.einsum('n,nab->ab', weight, R @ local @ R.transpose(0, 2, 1))
    average_error.append(np.linalg.norm(axial_vector(mean) - p * E)
                         / np.linalg.norm(p * E))
assert max(average_error) < 2e-3

# Two-spin levels with deliberately large field-induced terms (Hz)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
I = np.array([np.kron(s, np.eye(2)) for s in pauli])
K = np.array([np.kron(np.eye(2), s) for s in pauli])
bz = np.array([0.0, 0.0, 1.0])


def levels(e):
    perp = np.cross(bz, e)
    h = -100 * I[2] - 130 * K[2] + 7 * sum(I[c] @ K[c] for c in range(3))
    h = h + np.einsum('c,cij->ij', perp, 20 * I + 15 * K)
    h = h + 5 * np.einsum('abc,aij,bjk,c->ik', EPS, I, K, e)
    return np.linalg.eigvalsh(h)


e_dir = np.array([0.6, 0.0, 0.8])
odd_change = abs(levels(e_dir) - levels(-e_dir)).max()
even_change = abs(levels(e_dir) - levels(0 * e_dir)).max()
assert odd_change < 1e-10 and even_change > 0.1
tilt_test = 0.01
split = np.diff(np.linalg.eigvalsh(-pauli[2] + tilt_test * pauli[1]))[0]
assert abs((split - 1) / (tilt_test**2 / 2) - 1) < 1e-3

# Model medium: one chiral set of charges and its mirror image
charges = [0.4, -0.4, 0.3, -0.3]
places = np.array([[4, 4, 4], [7, -2, 3], [0, 1, 6], [-3, 5, -3]], float)


def shift_in_cage(molecule, base, transform):
    s = molecule.state(cage=(charges, places @ transform.T), guess=base.dm)
    return np.trace(sum(molecule.shielding(s, 1))) / 3


a_right = shift_in_cage(original, st, np.eye(3))
a_left = shift_in_cage(original, st, reflection)
m_left = shift_in_cage(mirror, st_m, Q)
m_right = shift_in_cage(mirror, st_m, Q @ reflection)
assert abs(a_right - m_left) < 0.02 and abs(a_left - m_right) < 0.02
assert abs(a_right - m_right) > 0.05

print(f'HSOH bonds S-O, S-H, O-H: {r_so:.2f} {r_sh:.2f} {r_oh:.2f} angstrom')
print(f'angles HSO, SOH, dihedral: {ang_s:.0f} {ang_o:.0f} {dihedral:.0f} degree')
print(f'basis functions: {original.n}; integrated electrons: {electrons:.5f}')
print(f'lowest triplet Hessian eigenvalue: {lowest_triplet:.4f} hartree')
print(f'orbital response, finite/formula: {finite_orb / formula_orb:.6f}')
print(f'spin response, finite/formula: {finite_spin / formula_spin:.6f}')
print(f'gauge shift 1 bohr, total/diamagnetic change: {gauge_ratio:.3f}')
print(f'dipole length, original and mirror: {np.linalg.norm(st.mu):.5f} '
      f'{np.linalg.norm(st_m.mu):.5f} e bohr')
for i, (name, unit) in enumerate(zip(LABELS, UNITS)):
    print(f'{name} isotropic, original and mirror: {np.trace(T[i]) / 3:.4f} '
          f'{np.trace(T_m[i]) / 3:.4f} {unit}')
    print(f'{name} antisymmetric length, both: {np.linalg.norm(axial_vector(T[i])):.4f} '
          f'{np.linalg.norm(axial_vector(T_m[i])):.4f} {unit}')
    print(f'{name} largest element change on inversion: {inversion_error[i]:.1e} {unit}')
    print(f'{name} largest covariance error, rotated: {rotation_error[i]:.1e} {unit}')
print(f'sigma H(O) axial triple product, both: {triple:.4f} {triple_m:.4f} (no unit)')
print(f'temperature: {temperature:.0f} K; kT: {kT:.6e} hartree')
for i, (name, unit) in enumerate(zip(LABELS, UNITS)):
    print(f'{name} P electronic, both: {P[i]:+.5f} {P_m[i]:+.5f} {unit}/a.u. field')
    print(f'{name} P orientation, both: {O[i]:+.3f} {O_m[i]:+.3f} {unit}/a.u. field')
print(f'atomic unit of field: {FIELD_UNIT:.5e} V/m')
print(f'sigma H(O) P electronic, converted: {P[1] * 1e-6 / FIELD_UNIT:+.3e} m/V')
print(f'sigma H(O) P total, converted: {P_total[1] * 1e-6 / FIELD_UNIT:+.3e} m/V')
print(f'orientation average, largest relative error: {max(average_error):.1e}')
tilt = abs(P_total[1]) * 1e-6 * field_si / FIELD_UNIT
print(f'field {field_si:.0e} V/m: transverse/main magnetic field: {tilt:.3e}')
print(f'relative frequency change from that tilt: {tilt**2 / 2:.3e}')
print(f'spin levels, change on reversing E: {odd_change:.1e} Hz')
print(f'spin levels, change on switching E on: {even_change:.4f} Hz')
print(f'H(O) original in right, left cage: {a_right:.4f} {a_left:.4f} ppm')
print(f'H(O) mirror in right, left cage: {m_right:.4f} {m_left:.4f} ppm')
print(f'H(O) equal-cage averages, both: {(a_right + a_left) / 2:.4f} '
      f'{(m_right + m_left) / 2:.4f} ppm')
print(f'H(O) difference in right cage only: {a_right - m_right:+.4f} ppm')
print('checks complete')
```

Printed output:

```
HSOH bonds S-O, S-H, O-H: 1.66 1.34 0.96 angstrom
angles HSO, SOH, dihedral: 98 107 90 degree
basis functions: 42; integrated electrons: 26.00001
lowest triplet Hessian eigenvalue: 0.1122 hartree
orbital response, finite/formula: 0.999959
spin response, finite/formula: 1.000026
gauge shift 1 bohr, total/diamagnetic change: 0.412
dipole length, original and mirror: 0.77335 0.77335 e bohr
sigma H(S) isotropic, original and mirror: 113.1104 113.1104 ppm
sigma H(S) antisymmetric length, both: 2.2379 2.2380 ppm
sigma H(S) largest element change on inversion: 5.5e-13 ppm
sigma H(S) largest covariance error, rotated: 1.6e-04 ppm
sigma H(O) isotropic, original and mirror: 105.9261 105.9261 ppm
sigma H(O) antisymmetric length, both: 0.7819 0.7819 ppm
sigma H(O) largest element change on inversion: 1.7e-12 ppm
sigma H(O) largest covariance error, rotated: 1.9e-04 ppm
J(HH) isotropic, original and mirror: -4.1775 -4.1775 Hz
J(HH) antisymmetric length, both: 2.6257 2.6257 Hz
J(HH) largest element change on inversion: 8.3e-14 Hz
J(HH) largest covariance error, rotated: 1.6e-05 Hz
sigma H(O) axial triple product, both: 0.0567 0.0567 (no unit)
temperature: 300 K; kT: 9.500435e-04 hartree
sigma H(S) P electronic, both: -0.39954 +0.39971 ppm/a.u. field
sigma H(S) P orientation, both: +529.108 -529.116 ppm/a.u. field
sigma H(O) P electronic, both: +1.33909 -1.33932 ppm/a.u. field
sigma H(O) P orientation, both: +80.153 -80.148 ppm/a.u. field
J(HH) P electronic, both: -0.04312 +0.04314 Hz/a.u. field
J(HH) P orientation, both: -439.415 +439.415 Hz/a.u. field
atomic unit of field: 5.14221e+11 V/m
sigma H(O) P electronic, converted: +2.604e-18 m/V
sigma H(O) P total, converted: +1.585e-16 m/V
orientation average, largest relative error: 1.7e-05
field 1e+07 V/m: transverse/main magnetic field: 1.585e-09
relative frequency change from that tilt: 1.256e-18
spin levels, change on reversing E: 0.0e+00 Hz
spin levels, change on switching E on: 0.5675 Hz
H(O) original in right, left cage: 105.9241 105.7249 ppm
H(O) mirror in right, left cage: 105.7250 105.9242 ppm
H(O) equal-cage averages, both: 105.8245 105.8246 ppm
H(O) difference in right cage only: +0.1991 ppm
checks complete
```
